# Thermal loss of two-dimensional screening at zero wave vector and at 2kF: a program that tests the result

```python
"""
Thermal loss of static screening in a degenerate 2D electron gas (RPA).
P(q,T) = polarizability / (band density of states), loss L = 1 - P.
Result under test, with t = kT/EF at fixed density:
    L(q=0)   = exp(-1/t)
    L(q=2kF) = C sqrt(t),  C = (sqrt(pi)/2) (1-sqrt 2) zeta(1/2),
the second up to exponentially small terms.
Reduced units in the tests: EF = 1, kF = 1, energy = k^2.
x = (q/2kF)^2; mu = chemical potential; U = integration nodes in [0,1].
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, digamma

nodes, weights = np.polynomial.legendre.leggauss(400)
U = 0.5 * (nodes + 1)
WU = 0.5 * weights


def chem_pot(t):
    """Chemical potential at fixed density, in units of EF."""
    return t * np.log(np.expm1(1 / t))


def loss_reduced(q, t):
    """Loss from the one-dimensional average over hole occupations."""
    energy = (q / 2) ** 2 * (1 - U ** 2)
    return float(np.sum(WU * expit((energy - chem_pot(t)) / t)))


def loss_direct(q, t, h=0.01):
    """Loss from the two-dimensional momentum sum of the definition."""
    reach = np.sqrt(1 + 40 * t)
    kx = np.arange(h / 2, reach + q / 2, h)[:, None]
    ky = np.arange(h / 2, reach, h)[None, :]
    mu = chem_pot(t)
    f_minus = expit((mu - (kx - q / 2) ** 2 - ky ** 2) / t)
    f_plus = expit((mu - (kx + q / 2) ** 2 - ky ** 2) / t)
    total = 4 * h * h * np.sum((f_minus - f_plus) / (2 * kx * q))
    return 1 - total / np.pi


def density(mu, t, a=0.0):
    """Density for density of states 1 + 2 a E, by quadrature."""
    top = mu + 45 * t
    return quad(lambda e: (1 + 2 * a * e) * expit((mu - e) / t), 0, top,
                points=[mu], epsabs=1e-13, epsrel=1e-13, limit=400)[0]


# --- reduced integral against the defining momentum sum
for t in (0.05, 0.1, 0.2):
    for q in (0.3, 1.0, 1.9, 2.0, 2.6):
        assert abs(loss_direct(q, t) - loss_reduced(q, t)) < 1e-9

# --- chemical potential and long-wavelength loss
for t in (0.1, 0.3):
    mu = chem_pot(t)
    assert abs(density(mu, t) - 1) < 1e-9
    d = 1e-3
    slope = (density(mu + d, t) - density(mu - d, t)) / (2 * d)
    assert abs((1 - slope) - np.exp(-1 / t)) < 1e-5
assert abs(loss_direct(0.01, 0.3) - np.exp(-1 / 0.3)) < 1e-5

# --- square-root law at 2kF, with exponentially small remainder
C = float(mp.sqrt(mp.pi) / 2 * (1 - mp.sqrt(2)) * mp.zeta(0.5))
C_quad = quad(lambda u: expit(-u * u), 0, 12, epsabs=1e-12)[0]
assert abs(C - C_quad) < 1e-9
for t in (0.1, 0.15, 0.2):
    remainder = abs(loss_direct(2.0, t) - C * np.sqrt(t))
    assert remainder < np.sqrt(t) * np.exp(-1 / t)
exponent = np.log(loss_direct(2.0, 0.1) / loss_direct(2.0, 0.05)) / np.log(2)
assert abs(exponent - 0.5) < 1e-4


# --- crossover between the two laws
def crossover(y):
    return quad(lambda u: expit(-y - u * u), 0, 12, epsabs=1e-16)[0]


for q, tol in ((1.0, 1e-2), (1.6, 1e-3), (1.9, 1e-4)):
    x, t = (q / 2) ** 2, 0.05
    guess = np.sqrt(t / x) * crossover((1 - x) / t)
    assert abs(guess / loss_direct(q, t) - 1) < tol
activated = np.sqrt(np.pi * 0.05 / (4 * 0.25)) * np.exp(-0.75 / 0.05)
assert abs(activated / loss_direct(1.0, 0.05) - 1) < 1e-2


# --- average over scattering angle with weight 1 - cos(theta)
def angle_average(t):
    theta = np.pi * U
    values = np.array([loss_reduced(2 * np.sin(a / 2), t) for a in theta])
    return float(np.sum(WU * (1 - np.cos(theta)) * values))


for t in (0.05, 0.1, 0.3):
    assert abs(angle_average(t) - t * np.log(2 - np.exp(-1 / t))) < 1e-8


# --- density of states linear in energy (Kane): power-law loss at q = 0
def kane_loss(a, t):
    return 2 * np.pi ** 2 * a ** 2 * t ** 2 / (3 * (1 + 2 * a) ** 2)


a, t = 0.5, 0.04
mu = brentq(lambda m: density(m, t, a) - (1 + a), 0.8, 1.1, xtol=1e-13)
d = 1e-3
slope = (density(mu + d, t, a) - density(mu - d, t, a)) / (2 * d)
numeric = 1 - slope / (1 + 2 * a)
assert abs(numeric / kane_loss(a, t) - 1) < 0.01


# --- Lorentzian broadening of the Fermi step (phenomenological)
def broad_holes(e, t, gam):
    """1 - occupation at energy e measured from mu."""
    z = 0.5 + (gam + 1j * e) / (2 * np.pi * t)
    return 0.5 + digamma(z).imag / np.pi


# substitution energy = gamma tan(phi) makes the Lorentzian weight uniform
e0, t0, g0 = -0.1, 0.08, 0.03
conv = quad(lambda p: expit((e0 - g0 * np.tan(p)) / t0) / np.pi,
            -np.pi / 2, np.pi / 2, epsabs=1e-10, limit=400)[0]
assert abs(conv - broad_holes(e0, t0, g0)) < 1e-7

# --- worked example: GaAs quantum well, rough typical parameters
n_cm2, width_nm, mass, kappa, g = 3e11, 10.0, 0.067, 12.9, 2
alpha_per_eV, tau_q_ps = 0.6, 5.0
m = mass * sc.m_e
n = n_cm2 * 1e4
dos = g * m / (2 * np.pi * sc.hbar ** 2)
EF = n / dos
kF = np.sqrt(4 * np.pi * n / g)
assert abs(sc.hbar ** 2 * kF ** 2 / (2 * m) / EF - 1) < 1e-10
qTF = sc.e ** 2 * dos / (2 * sc.epsilon_0 * kappa)
meV = 1e-3 * sc.e
TF = EF / sc.k
z = (np.arange(800) + 0.5) / 800
prob = 2 * np.sin(np.pi * z) ** 2 / 800
dist = np.abs(z[:, None] - z[None, :]) * width_nm * 1e-9
form = float(prob @ np.exp(-2 * kF * dist) @ prob)
S = qTF * form / (2 * kF)

print(f"density {n_cm2:.1e} cm^-2, well width {width_nm:.0f} nm")
print(f"mass {mass} m_e, kappa {kappa}, degeneracy g {g}")
print(f"band density of states {dos*meV*1e-4:.3e} /(meV cm^2)")
print(f"EF {EF/meV:.2f} meV, EF/k {TF:.1f} K")
print(f"kF {kF*1e-9:.4f} /nm, 2kF {2*kF*1e-9:.4f} /nm")
print(f"qTF {qTF*1e-9:.4f} /nm, qTF/2kF {qTF/(2*kF):.3f}")
print(f"form factor at 2kF (hard walls) {form:.3f}, S = qTF F/2kF {S:.3f}")
print(f"constant C {C:.5f}")
print(f"exponent of loss at 2kF, t 0.05 to 0.1: {exponent:.5f}")
print("T (K), kT/EF, loss q=0, loss 2kF, C sqrt(t), angle mean:")
for T in (2.5, 5.0, 10.0, 20.0, 77.0, 300.0):
    t = T / TF
    print(f"  {T:5.1f} {t:.4f} {loss_reduced(0.0, t):.2e} "
          f"{loss_reduced(2.0, t):.4f} {C*np.sqrt(t):.4f} "
          f"{angle_average(t):.4f}")

t = 10.0 / TF
L = loss_reduced(2.0, t)
eps_cold, eps_warm = 1 + S, 1 + S * (1 - L)
print("loss at 10 K against q/2kF:")
for r in (0.25, 0.5, 0.75, 0.9, 0.95, 1.0):
    print(f"  {r:.2f} {loss_reduced(2*r, t):.2e}")
print(f"eps(2kF) at 0 K {eps_cold:.4f}, at 10 K {eps_warm:.4f}")
print(f"squared backscattering potential, 10 K / 0 K: "
      f"{(eps_cold/eps_warm)**2:.4f}")

print("Neglected effects:")
a = alpha_per_eV * EF / sc.e
print(f"Kane alpha {alpha_per_eV} /eV, a = alpha EF {a:.5f}")
for T in (5.0, 10.0):
    print(f"  q=0 loss from linear (Kane) density of states, {T:.0f} K: "
          f"{kane_loss(a, T/TF):.2e}")
gam = sc.hbar / (2 * tau_q_ps * 1e-12) / EF
holes_cold = 0.5 + np.arctan(-U ** 2 / gam) / np.pi
L_cold = float(np.sum(WU * holes_cold))
L_warm = float(np.sum(WU * broad_holes(-U ** 2, t, gam)))
print(f"quantum lifetime {tau_q_ps} ps, half-width {gam*EF/meV:.4f} meV")
print(f"kT at 10 K {sc.k*10/meV:.4f} meV")
print(f"broadened loss at 2kF: 0 K {L_cold:.4f}, 10 K {L_warm:.4f}")
print(f"broadened loss at q=0, 0 K: {0.5-np.arctan(1/gam)/np.pi:.2e}")
G = 2 / (2 * np.sqrt(5))
P = 1 - L
L_local = 1 - P * (1 - G * S) / (1 - G * S * P)
print(f"Hubbard local field G(2kF) {G:.3f}")
print(f"  polarizability factor at 0 K {1/(1-G*S):.3f}")
print(f"  loss at 2kF, 10 K, with local field {L_local:.4f}")
gap = 3 * (np.pi * sc.hbar / (width_nm * 1e-9)) ** 2 / (2 * m)
print(f"second subband above first (hard walls) {gap/meV:.0f} meV")
print("all good")
```

Printed output:

```
density 3.0e+11 cm^-2, well width 10 nm
mass 0.067 m_e, kappa 12.9, degeneracy g 2
band density of states 2.799e+10 /(meV cm^2)
EF 10.72 meV, EF/k 124.4 K
kF 0.1373 /nm, 2kF 0.2746 /nm
qTF 0.1963 /nm, qTF/2kF 0.715
form factor at 2kF (hard walls) 0.612, S = qTF F/2kF 0.437
constant C 0.53608
exponent of loss at 2kF, t 0.05 to 0.1: 0.50002
T (K), kT/EF, loss q=0, loss 2kF, C sqrt(t), angle mean:
    2.5 0.0201 2.46e-22 0.0760 0.0760 0.0139
    5.0 0.0402 1.57e-11 0.1075 0.1075 0.0279
   10.0 0.0804 3.96e-06 0.1520 0.1520 0.0557
   20.0 0.1608 1.99e-03 0.2151 0.2150 0.1113
   77.0 0.6190 1.99e-01 0.4268 0.4218 0.3643
  300.0 2.4118 6.61e-01 0.7189 0.8325 0.7048
loss at 10 K against q/2kF:
  0.25 6.82e-06
  0.50 4.41e-05
  0.75 1.45e-03
  0.90 2.46e-02
  0.95 6.53e-02
  1.00 1.52e-01
eps(2kF) at 0 K 1.4373, at 10 K 1.3709
squared backscattering potential, 10 K / 0 K: 1.0993
Neglected effects:
Kane alpha 0.6 /eV, a = alpha EF 0.00643
  q=0 loss from linear (Kane) density of states, 5 K: 4.29e-07
  q=0 loss from linear (Kane) density of states, 10 K: 1.71e-06
quantum lifetime 5.0 ps, half-width 0.0658 meV
kT at 10 K 0.8617 meV
broadened loss at 2kF: 0 K 0.0535, 10 K 0.1572
broadened loss at q=0, 0 K: 1.95e-03
Hubbard local field G(2kF) 0.447
  polarizability factor at 0 K 1.243
  loss at 2kF, 10 K, with local field 0.1822
second subband above first (hard walls) 168 meV
all good
```
